# Voltage cost of replacing a rear mirror by an absorbing substrate

## Problem

A planar thermophotovoltaic cell has refractive index $n$, thickness $L$ and temperature $T$. It absorbs photons above its gap $E_g$ and none below it. Its front face borders vacuum and carries a coating that removes reflection for every ray able to escape. The quasi-Fermi levels are separated by a uniform energy $qV$, and all recombination is radiative.

Two rear faces are compared under the same illumination. One is a lossless mirror. The other is an absorbing substrate of the same index $n$: every photon that enters it is lost, and it returns only its equilibrium radiation at temperature $T$.

(a) Find the photon losses through the faces for any optical thickness $\tau=\alpha L$, where $\alpha$ is the absorption coefficient. Then take the optically thick limit.

(b) Find the difference in open-circuit voltage between the two thick cells.

(c) Evaluate it for $n=3.5$, $T=300$ K and $E_g=0.74$ eV. The cell faces a black emitter at 1500 K that fills its whole view.

(d) Estimate how the answer changes when the optical and thermal idealizations are relaxed one at a time.

## Hints

1. In equilibrium the radiance inside the cell does not change along a ray. This fixes the emission per unit volume.

2. A photon reabsorbed in the cell recreates an electron–hole pair. Count the photons that leave, not all those emitted.

3. Treat rays inside and outside the escape cone separately. With a substrate, a ray totally reflected at the front still has a way out.

4. At open circuit the total loss must equal the same photocurrent in both thick cells. Ask what voltage each needs to reach it.

## Solution

### (a) Losses through the faces

Let $b(E)$ be the equilibrium photon radiance in vacuum: photons per unit area, time, solid angle and energy. For both polarizations,

$$b(E)=\frac{2E^2}{h^3c^2}\,\frac{1}{e^{E/kT}-1}.$$

Inside the cell the equilibrium radiance is $n^2b$. Along a ray of path length $s$, the radiance $I$ obeys

$$\frac{dI}{ds}=-\alpha I+j,$$

where $j$ is the emission per unit volume and solid angle. In equilibrium $I=n^2b$ and $dI/ds=0$, so $j=\alpha n^2b$.

Under bias the emission is multiplied by $e^{qV/kT}$, provided that $E_g-qV$ is several $kT$. This factor is common to all directions, so the geometry can be worked out at $V=0$. The natural unit of loss is the flux from a black surface into vacuum,

$$2\pi b\int_0^1\mu\,d\mu=\pi b,$$

where $\mu$ is the cosine of the angle to the surface normal.

Rays inside the cell escape through the front if their angle is below $\theta_c$, with $n\sin\theta_c=1$. In terms of the internal cosine, the escape cone is $\mu>\mu_c$, where $\mu_c=\sqrt{1-1/n^2}$.

**Substrate, front face.** A layer $dz$ at depth $z$ emits $\alpha n^2b\,dz\,d\Omega$ towards the front. The fraction $e^{-\alpha z/\mu}$ reaches it. The depth integral is

$$\int_0^L\alpha e^{-\alpha z/\mu}\,dz=\mu\left(1-e^{-\tau/\mu}\right).$$

With $d\Omega=2\pi\,d\mu$ and division by $\pi b$, the front loss is

$$f_s=2n^2\int_{\mu_c}^1\mu\left(1-e^{-\tau/\mu}\right)d\mu .$$

**Substrate, rear face.** Photons emitted downwards reach the rear directly and give the same depth integral, now for all $\mu$ from 0 to 1. Photons emitted upwards outside the escape cone are totally reflected and then cross the full cell. Their depth integral has an additional factor $e^{-\tau/\mu}$. For $\mu<\mu_c$ the two contributions add to

$$\mu\left(1-e^{-\tau/\mu}\right)\left(1+e^{-\tau/\mu}\right)=\mu\left(1-e^{-2\tau/\mu}\right).$$

The rear loss is therefore

$$r_s=2n^2\left[\int_{\mu_c}^1\mu\left(1-e^{-\tau/\mu}\right)d\mu+\int_0^{\mu_c}\mu\left(1-e^{-2\tau/\mu}\right)d\mu\right].$$

**Mirror.** Nothing leaves through the rear. Inside the escape cone, photons emitted downwards are reflected and cross the cell once more, so the same sum of two contributions appears:

$$f_m=2n^2\int_{\mu_c}^1\mu\left(1-e^{-2\tau/\mu}\right)d\mu .$$

Rays outside the cone are trapped between two perfect reflectors until they are reabsorbed. They cost nothing.

**Thick limit.** For $\tau\gg1$ all the exponentials vanish. The front losses become equal:

$$f_m=f_s=2n^2\int_{\mu_c}^1\mu\,d\mu=n^2(1-\mu_c^2)=1.$$

The higher internal radiance, $n^2b$, is compensated by the narrow escape cone. The rear has no such restriction, because the substrate has the same index:

$$r_s=2n^2\int_0^1\mu\,d\mu=n^2.$$

Let $g$ be the total loss in units of $\pi b$. Then $g=1$ with the mirror and $g=1+n^2$ with the substrate.

### (b) The voltage difference

Let $J_0$ be the current density equivalent to the equilibrium emission from the front of the thick cell:

$$J_0=q\int_{E_g}^{\infty}\pi b(E)\,dE.$$

Since $E_g\gg kT$, the Bose factor may be replaced by $e^{-E/kT}$. With $E=E_g+u$,

$$J_0=\frac{2\pi q}{h^3c^2}e^{-E_g/kT}\int_0^\infty(E_g^2+2E_gu+u^2)e^{-u/kT}\,du.$$

The three elementary integrals give

$$J_0=\frac{2\pi q\,kT}{h^3c^2}\left[E_g^2+2E_gkT+2(kT)^2\right]e^{-E_g/kT}.$$

Equilibrium radiation also enters the cell through each open face and balances the emission at $V=0$. The net loss is thus proportional to $e^{qV/kT}-1$. At open circuit it equals the photocurrent density $J_{sc}$:

$$J_{sc}=gJ_0\left(e^{qV/kT}-1\right),\qquad
V=\frac{kT}{q}\ln\left(1+\frac{J_{sc}}{gJ_0}\right).$$

Both thick cells absorb every incident photon above the gap in one pass, so $J_{sc}$ is the same. Writing $x=J_{sc}/J_0$ and $g=1+n^2$, the difference is

$$\Delta V=V_m-V_s=\frac{kT}{q}\ln\frac{1+x}{1+x/g}
=\frac{kT}{q}\left[\ln g-\ln\frac{g+x}{1+x}\right].$$

For $x\gg g$ the last logarithm is about $(g-1)/x$ and can be dropped. Hence

$$\boxed{\Delta V=\frac{kT}{q}\ln(1+n^2)}.$$

The substrate leaves the thick cell's photocurrent unchanged but opens a second exit for luminescence. The same total loss is then reached at a lower voltage. Neither the gap nor the emitter temperature remains in the result, within the stated approximations.

### (c) Numbers

The thermal voltage is 25.852 mV and $1+n^2=13.25$. Therefore

$$\Delta V=25.852\ \mathrm{mV}\times\ln13.25=66.8\ \mathrm{mV}.$$

For the individual voltages, the Planck integral of the 1500 K emitter above 0.74 eV gives $J_{sc}=5.166$ A/cm². The cell has $J_0=8.901\times10^{-11}$ A/cm². Thus

$$V_m=25.852\ \mathrm{mV}\times\ln\frac{5.166}{8.901\times10^{-11}}=640.7\ \mathrm{mV}.$$

With the substrate the dark emission current is 13.25 times larger, $1.179\times10^{-9}$ A/cm², and $V_s=573.9$ mV. The penalty is 10.4% of the mirror cell's voltage.

The loss count can be tested without the angular integrals. Four million photons were started isotropically at random depths in a cell with $\tau=8$ and followed through reflection until absorption or escape, once for each rear face. The loss was 0.980 with the mirror and 13.272 with the substrate, against 1 and 13.25 from the thick limit. The resulting penalty is 67.35 mV with a standard error of 0.27 mV. It lies two standard errors above the formula, a modest statistical deviation.

### (d) Relaxing the idealizations

**Bose statistics.** Under bias the occupation is $1/(e^y-1)$, with $y=(E-qV)/kT$. Its expansion is $e^{-y}+e^{-2y}+\dots$. Near the gap the second term decays twice as fast with energy, so its integral is about $\tfrac12e^{-(E_g-qV)/kT}$ times that of the first. For the mirror cell $E_g-qV$ is about $3.85\,kT$, which makes the correction about 1% of the emission, or 0.3 mV. It is much smaller for the substrate cell. The full balances give a penalty of 66.55 mV. They give 66.79 mV if the gap is raised to 1.1 eV, or if instead the emitter is cooled to 1000 K. Both changes bring the result back towards the Boltzmann formula.

**Cell temperature.** The formula is proportional to $T$. At 330 K, with the gap held at 0.74 eV, the full balance gives 73.2 mV. Both cells are taken at the same temperature. The absorbing substrate also takes up light below the gap, so it needs more cooling to stay there. If it runs hotter than the mirror cell, the penalty grows by about 0.65 mV per kelvin with the gap held fixed, and by more if the gap shrinks on heating.

**Imperfect mirror.** If the mirror has reflectance $R$ at all internal angles, a thick cell loses $(1-R)n^2$ through it. For $R=0.95$ the mirror cell has

$$g=1+0.05\times12.25=1.6125.$$

The substrate then costs

$$25.852\ \mathrm{mV}\times\ln\frac{13.25}{1.6125}=54.4\ \mathrm{mV}.$$

A 5% loss per reflection removes 12 mV of the mirror's advantage, because the rear receives 12.25 times the flux that leaves through the front.

**Uncoated front.** If the front is bare, its transmittance averaged over a uniformly illuminated hemisphere is 0.676. Both photocurrents and both front losses fall by this factor, but the rear loss does not. The penalty rises to

$$25.852\ \mathrm{mV}\times\ln\left(1+\frac{12.25}{0.676}\right)=76.3\ \mathrm{mV}.$$

**Substrate of lower index.** A substrate of index $n_s<n$ accepts at most $n_s^2$ units of flux, and slightly less because the interface reflects. For $n_s=3.2$ the penalty is 62.0 mV.

## Variation 1: an optically thin cell

*Find the penalty for $\tau\ll1$, again with purely radiative recombination and illumination that fills the front hemisphere uniformly. Assume that $L$ is still large enough for ray optics.*

The photocurrents now differ. An incident ray crosses the cell once above a substrate and twice above a mirror. Averaged over the hemisphere, the absorbed fractions are the functions $f_s$ and $f_m$ found above, since incoming rays follow the escaping ones in reverse.

For small $\tau$ the leading term of $\mu(1-e^{-\tau/\mu})$ is $\tau$, and a doubled path gives $2\tau$. Hence

$$f_s\simeq2n^2\tau(1-\mu_c),\qquad f_m\simeq4n^2\tau(1-\mu_c).$$

The total loss with the substrate is

$$f_s+r_s\simeq2n^2\tau\left[2(1-\mu_c)+2\mu_c\right]=4n^2\tau.$$

This is all the emission: a thin cell above a substrate reabsorbs almost none of its own light. The mirror cell loses only the fraction $1-\mu_c$ of it.

The absorption coefficient may depend on energy. It enters every spectral integral as the same factor, so it cancels separately in the ratio of photocurrents, which is 2, and in the ratio of losses, which is $1/(1-\mu_c)$. Both lower the substrate cell's voltage:

$$\Delta V=\frac{kT}{q}\ln\frac{2}{1-\mu_c}.$$

For $n=3.5$ the escape angle is $16.60^\circ$, so $1-\mu_c=0.0417$ and $\Delta V\simeq100$ mV. For large $n$, $1-\mu_c\simeq1/(2n^2)$ and the argument of the logarithm tends to $4n^2$.

A cell of ordinary thickness lies between the limits. Take $L=3$ µm and an absorption coefficient that rises as $\sqrt{E-E_g}$ to $10^4$ cm⁻¹ at 0.1 eV above the gap. The optical thickness at $kT$ above the gap is then 1.53. The photocurrents are 5.026 A/cm² with the mirror and 4.697 A/cm² with the substrate, and the penalty is 69.3 mV. The photocurrent ratio contributes

$$25.852\ \mathrm{mV}\times\ln\frac{5.026}{4.697}=1.75\ \mathrm{mV}.$$

The remaining 67.5 mV comes from the ratio of emission losses, which has begun to rise above 13.25. If the absorption is halved at all energies, the penalty becomes 73.7 mV.

## Variation 2: nonradiative recombination

*Let the mirror cell emit through its front a fraction $\eta$ of its total recombination at open circuit, where emission that is reabsorbed in the cell is not counted. First assume that the nonradiative loss also grows as $e^{qV/kT}$ and is unaffected by the choice of rear face. Then consider a more realistic loss.*

In units of $J_0e^{qV/kT}$, the mirror cell has front emission 1 and total loss $1/\eta$. Its nonradiative loss is therefore $1/\eta-1$. The substrate adds $n^2$, so the ratio of total losses is

$$\frac{1/\eta+n^2}{1/\eta}=1+\eta n^2,
\qquad \Delta V=\frac{kT}{q}\ln(1+\eta n^2).$$

For $\eta=1$ this is the earlier result. For $\eta=0.1$ it gives 20.7 mV. The gain becomes small compared with $kT/q$ only when $\eta\ll1/n^2$, and $1/n^2$ is about 0.08 here.

**The real case.** The gap and index used here are roughly those of InGaAs grown on InP. InP is transparent just above 0.74 eV, so the problem's substrate represents the limit in which the wafer's doped bulk and rear contact together absorb all the light that enters. A weakly absorbing wafer on a reflective contact returns part of that light and costs less voltage, but the saving shrinks quickly. For a thick radiative cell on an index-matched wafer of optical thickness 0.1, with a 95% reflecting contact, the penalty relative to a perfect mirror is still about 42 mV. The index of InP is roughly 3.2. The photocurrent of 5.2 A/cm² is the far-field upper limit for this gap and emitter temperature, since the emitter is black and fills the view. Purely radiative recombination is also an idealization. Consider an undoped 3 µm absorber with a rough Auger coefficient of $10^{-28}$ cm⁶/s and a rough defect lifetime of 10 µs. Including these losses, but keeping the ideal thick-cell optics, gives 606.7 mV with the mirror and 570.3 mV with the substrate. The penalty falls from 66.6 to 36.4 mV. This is an estimate, not a measured value. It also assumes rough densities of states of $2\times10^{17}$ cm⁻³ for the conduction band and $8\times10^{18}$ cm⁻³ for the valence band. The result is sensitive to such inputs: halving or doubling the Auger coefficient changes the penalty to 44 or 28 mV. With p-type doping of $10^{18}$ cm⁻³ it is only about 14 mV, if the lifetime is unchanged and the Auger coefficient is shared equally between electron and hole processes.

In this mirror cell, Auger recombination takes 64.9% of the photocurrent, defects 8.2% and front emission 26.9%. Inserting $\eta=0.269$ in the simple formula gives 37.7 mV, close to the full balance but slightly high. The carrier densities show why. Between 606.7 and 640.5 mV the density $N$ rises from $8.87\times10^{16}$ to $1.60\times10^{17}$ cm⁻³. Since

$$\frac{\ln(1.60/0.887)}{(640.5-606.7)/25.852}\simeq0.45,$$

$N$ grows about as $e^{0.45qV/kT}$, and the Auger rate, proportional to $N^3$, as $e^{1.35qV/kT}$. Between 570.3 and 606.7 mV, the range that separates the two lossy cells, the growth is slightly steeper, with exponents of about 0.47 and 1.42. When the substrate lowers the voltage, the Auger loss falls faster than the formula assumes, so a smaller voltage drop restores the balance. The defect loss varies more slowly and acts the other way, but it is much smaller here.

Two further effects can be sized. Carrying the full photocurrent across the absorber, with rough mobilities of 8000 cm²/Vs for electrons and 200 cm²/Vs for holes, needs a quasi-Fermi drop of about 0.3 mV at the density of the radiative mirror cell, and about 1 mV at the lower density of the radiative substrate cell. By this estimate, a uniform $qV$ is good to about a millivolt. Band filling is less negligible: it reduces the band-edge absorption to 0.47 of its unfilled value in the radiative mirror cell, and to 0.65 when nonradiative losses are included. The halved-absorption result of Variation 1 indicates the scale of the consequence, a few millivolts in the radiative case.

The mirror's voltage gain thus depends on both optics and material quality. Under the ideal conditions it is 67 mV; with the rough recombination parameters used here, about 36 mV, and a factor of two in the Auger coefficient alone shifts this by about 8 mV. Voltage is only part of a rear mirror's value in thermophotovoltaics. At 1500 K, more than four fifths of the black emitter's radiated power lies below the 0.74 eV gap. A mirror can return that light to the emitter, while the absorbing substrate turns it into heat.

## Numbers as computed

```
Index of cell: 3.50
Cell temperature: 300 K
Thermal voltage kT/q: 25.852 mV
Gap: 0.74 eV
Emitter temperature: 1500 K
Absorber thickness: 3.0 um
Escape-cone half angle: 16.60 deg
Thick-cell loss ratio 1+n^2: 13.25
IDEAL PENALTY: 66.80 mV
Monte Carlo front loss, mirror, tau=8: 0.980
Monte Carlo total loss, substrate, tau=8: 13.272
Monte Carlo penalty, tau=8: 67.35 mV
Monte Carlo standard error: 0.27 mV
Photocurrent density: 5.166 A/cm2
Dark emission current J0, mirror: 8.901e-11 A/cm2
Dark emission current, substrate: 1.179e-09 A/cm2
Voc mirror, Boltzmann: 640.73 mV
Voc substrate, Boltzmann: 573.93 mV
Relative voltage loss: 10.4 %
Voc mirror, Bose: 640.46 mV
Voc substrate, Bose: 573.91 mV
Penalty, Bose: 66.55 mV
Penalty, Bose, gap 1.1 eV: 66.79 mV
Penalty, Bose, emitter 1000 K: 66.79 mV
Penalty, Bose, cell 330 K: 73.24 mV
Penalty at mirror-cell efficiency 0.1: 20.68 mV
Absorption coefficient 0.1 eV above gap: 10000 1/cm
Optical thickness kT above gap: 1.53
Finite-cell photocurrent, mirror: 5.026 A/cm2
Finite-cell photocurrent, substrate: 4.697 A/cm2
Penalty, finite absorption: 69.29 mV
Penalty, absorption halved: 73.69 mV
Substrate index, InP-like: 3.20
Penalty, InP-like index step: 61.98 mV
Bare-front hemispherical transmittance: 0.676
Penalty, bare front: 76.29 mV
Loss factor of 95% mirror cell: 1.6125
Penalty relative to 95% mirror: 54.45 mV
Conduction-band density of states: 2.0e+17 1/cm3
Valence-band density of states: 8.0e+18 1/cm3
Auger coefficient: 1.0e-28 cm6/s
Defect lifetime: 10.0 us
Electron mobility: 8000 cm2/Vs
Hole mobility: 200 cm2/Vs
Carrier density, radiative mirror cell: 1.60e+17 1/cm3
Band-edge absorption factor, radiative: 0.466
Quasi-Fermi drop estimate: 0.31 mV
Voc mirror with nonradiative loss: 606.71 mV
Voc substrate with nonradiative loss: 570.29 mV
Penalty with nonradiative loss: 36.41 mV
Carrier density, lossy mirror cell: 8.87e+16 1/cm3
Band-edge absorption factor, lossy: 0.648
Auger share, lossy mirror cell: 64.9 %
Defect share, lossy mirror cell: 8.2 %
Emission share, lossy mirror cell: 26.9 %
```
